# Electron localisation function of Xe, Rn and Og with spin–orbit splitting, part 1

(Sections cited here and not found follow in the second part.)

**The problem**

For a closed-shell atom, define the electron localisation function from the occupied Kohn–Sham spinors \(\psi_i\), in Hartree atomic units, by
\[
\mathrm{ELF}=\frac{1}{1+\chi^2},\quad \chi=\frac{D}{D_0},\quad D=\tau-\tau_W,\quad \tau=\tfrac12\sum_i|\nabla\psi_i|^2,\quad \tau_W=\frac{|\nabla\rho|^2}{8\rho},
\]
where \(\rho=\sum_i\psi_i^\dagger\psi_i\) and the sums include all four spinor components. \(D_0\) is the kinetic energy density of a uniform nonrelativistic gas of the same density: from \(\rho=k_F^3/3\pi^2\) and a mean energy \(\tfrac{3}{10}k_F^2\) per electron, \(D_0=C_F\rho^{5/3}\) with \(C_F=\tfrac{3}{10}(3\pi^2)^{2/3}=2.8712\). For spinors this kinetic-energy form is adopted as a definition; no pair-probability meaning is claimed for it.

Measure the visibility of the valence shell by the contrast \(C\), the value of ELF at its last maximum minus the value at the minimum before it. For Xe, Rn and Og (\(Z=54,86,118\)):

(a) estimate by scaling how much contrast spin–orbit splitting removes;

(b) compute ELF\((r)\) nonrelativistically (NR), with scalar relativity alone (SF, spin-free) and from the Dirac equation;

(c) decide what smooths the outer shells of Og, and whether the smooth region is a uniform electron gas.

The model is the local density approximation (Slater exchange, VWN correlation, both in nonrelativistic form) with the Coulomb interaction, closed-shell occupations \(ns^2np^6\) imposed at all three levels, and a Gaussian nuclear charge of rms radius \((0.836A^{1/3}+0.570)\) fm with \(A=132,222,294\). It omits the Breit interaction, QED, relativistic corrections to exchange and any cure for self-interaction. The small residual contrast of Og is sensitive to such choices: the relativistic form of LDA exchange moves it from 0.045 to about 0.052 at the Dirac level and from 0.194 to about 0.198 at the SF level.

**First estimate by scaling**

*Size of the splitting.* To order \(1/c^2\) the spin–orbit operator is \((V'/2c^2r)\,\mathbf L\cdot\mathbf S\), as derived below, and near the nucleus \(V'/r=Z/r^3\). Semiclassically, a valence electron with radial period \(T\) and speed \(v\) has \(P^2\approx2/(Tv)\), and \(v\approx\sqrt{2Z/r}\) near the nucleus. A p electron turns back at \(r\sim1/Z\), so
\[
\Delta\varepsilon\sim\int_{1/Z}\frac{1}{T}\sqrt{\frac{r}{Z}}\,\frac{Z}{c^2r^3}\,dr\sim\frac{Z^{1/2}Z^{3/2}}{c^2T}=\frac{Z^2}{c^2T}.
\]
The period is set by the outer region, \(T\sim r/k\), with \(k=\sqrt{2|\varepsilon|}\) and \(r\) the valence radius, so \(T|\varepsilon|\sim kr/2\). Taking \(kr\approx2\) for all three atoms, an assumption checked at the end, and setting the undetermined prefactor to one,
\[
\eta\equiv\frac{\Delta\varepsilon}{|\varepsilon|}\approx\Big(\frac{Z}{c}\Big)^2=0.155,\ 0.394,\ 0.741
\]
for Xe, Rn, Og, with \(c=137.036\).

*Effect on \(D\).* Keep the outer \(p^6\) shell alone. Unsplit, the six electrons share one radial function; the radial part of \(\tau\) then equals \(\tau_W\) and the angular motion leaves \(D/\rho=l(l+1)/2r^2=1/r^2\). Split, fractions \(\tfrac13\) and \(\tfrac23\) of the density have logarithmic derivatives that differ by some \(\Delta k\). The radial part of \(\tau/\rho\) is half the mean square of the logarithmic derivative and \(\tau_W/\rho\) is half the square of its mean, so \(D/\rho\) gains half the variance, \(\tfrac12\cdot\tfrac13\cdot\tfrac23\,\Delta k^2=\Delta k^2/9\). Using the asymptotic decay constants, \(\Delta k=\Delta\varepsilon/k=\eta k/2\), and the gain relative to \(1/r^2\) is
\[
x=\frac{(kr)^2\eta^2}{36}\approx\frac{\eta^2}{9}=0.0027,\ 0.017,\ 0.061 .
\]
Differentiating the definition gives \(\delta\,\mathrm{ELF}=-2\chi^2(1+\chi^2)^{-2}\,\delta\ln\chi=-2\,\mathrm{ELF}(1-\mathrm{ELF})\,\delta\ln\chi\). With ELF \(\approx\tfrac34\) at the maximum, \(\rho\) and the minimum held fixed, the loss of contrast is \(\tfrac38x=0.0010,\ 0.0065,\ 0.023\). It scales as \(Z^4\), in the ratio \(1:6.4:23\). The estimate is a leading-order one in \(\eta\), which is not small for Og.

**Solution of the model**

*Radial equations.* The spinor harmonics \(\Omega_{\kappa m}\) obey \(\boldsymbol\sigma\cdot\mathbf L\,\Omega_{\kappa m}=-(\kappa+1)\Omega_{\kappa m}\), with \(\kappa=-l-1\) for \(j=l+\tfrac12\) and \(\kappa=l\) for \(j=l-\tfrac12\). In both cases \(\kappa(\kappa+1)=l(l+1)\) and \(2j+1=2|\kappa|\). The operator \(\boldsymbol\sigma\cdot\hat{\mathbf r}\) commutes with \(\mathbf j\), reverses parity and squares to one, so it maps \(\Omega_{\kappa m}\) to \(\Omega_{-\kappa m}\) up to a phase, chosen as \(-1\). Multiplying \((\boldsymbol\sigma\cdot\mathbf r)(\boldsymbol\sigma\cdot\mathbf p)=\mathbf r\cdot\mathbf p+i\boldsymbol\sigma\cdot\mathbf L\) from the left by \(\boldsymbol\sigma\cdot\hat{\mathbf r}/r\) gives \(\boldsymbol\sigma\cdot\mathbf p=\boldsymbol\sigma\cdot\hat{\mathbf r}\,(-i\partial_r+i\boldsymbol\sigma\cdot\mathbf L/r)\), hence
\[
\boldsymbol\sigma\cdot\mathbf p\,\frac{f}{r}\Omega_{\kappa m}=-i\Big[\frac{f'}{r}-\frac{f}{r^2}+\frac{(\kappa+1)f}{r^2}\Big]\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m}=\frac{i}{r}\Big(f'+\frac{\kappa f}{r}\Big)\Omega_{-\kappa m}.
\]
With the rest energy removed, the Dirac equation reads \((V-\varepsilon)\psi^L+c\,\boldsymbol\sigma\cdot\mathbf p\,\psi^S=0\) and \(c\,\boldsymbol\sigma\cdot\mathbf p\,\psi^L+(V-\varepsilon-2c^2)\psi^S=0\). Insert \(\psi^L=(P/r)\Omega_{\kappa m}\), \(\psi^S=i(Q/r)\Omega_{-\kappa m}\). In the second equation the factor \(i\) cancels; in the first, \(i\cdot i=-1\) and \(\kappa\to-\kappa\):
\[
c\Big(P'+\frac{\kappa P}{r}\Big)+(V-2c^2)Q=\varepsilon Q,\qquad VP-c\Big(Q'-\frac{\kappa Q}{r}\Big)=\varepsilon P .
\]
These are the stationarity conditions of \(\int[VP^2+2cQ(P'+\kappa P/r)+(V-2c^2)Q^2]\,dr\) at fixed \(\int(P^2+Q^2)\,dr\): varying \(Q\) gives the first, and varying \(P\), after one integration by parts, the second.

*Matrix form.* Expand \(P=\sum_ia_if_i\) and \(Q=(\varphi'+\kappa\varphi/r)/2c\) with \(\varphi=\sum_ib_if_i\), where \(f_i\sim r^{l+1}\) at the origin and \(f_i=0\) at the outer boundary. Let \(g_i=f_i'+\kappa f_i/r\). The cross term of \(g_ig_j\) is \(\kappa(f_if_j)'/r\), which integrates by parts to \(+\kappa f_if_j/r^2\), so
\[
T_{ij}\equiv\tfrac12\int g_ig_j\,dr=\tfrac12\int\Big[f_i'f_j'+\frac{\kappa(\kappa+1)}{r^2}f_if_j\Big]dr ,
\]
the ordinary kinetic matrix, the same for both \(j\). With \(S_{ij}=\int f_if_j\), \(V_{ij}=\int Vf_if_j\) and \(W^\kappa_{ij}=\int Vg_ig_j\), the three terms of the functional are \(a^TVa\), \(2a^TTb\) and \(b^T(W^\kappa/4c^2-T)b\), and the norm is \(a^TSa+b^TTb/2c^2\). Therefore
\[
\begin{pmatrix}V&T\\T&W^\kappa/4c^2-T\end{pmatrix}\binom ab=\varepsilon\begin{pmatrix}S&0\\0&T/2c^2\end{pmatrix}\binom ab .
\]
As \(c\to\infty\) the lower row gives \(b=a\) and the upper row becomes the Schrödinger problem, the NR level.

*Isolating the spin–orbit term.* The two \(j\) of one \(l\) differ through \(W^\kappa\) alone. Put \(s=\kappa+1\) and \(u_i=f_i'-f_i/r\), so that \(g_i=u_i+sf_i/r\). Since \(s^2-s=\kappa(\kappa+1)\), one has \(s^2=l(l+1)+s\), and
\[
W^\kappa_{ij}=\int V\Big[u_iu_j+\frac{l(l+1)}{r^2}f_if_j\Big]dr+s\int V\Big[\frac{u_if_j+f_iu_j}{r}+\frac{f_if_j}{r^2}\Big]dr .
\]
The first integral, \(W^{\rm sf}\), is the matrix of \(\mathbf p\cdot V\mathbf p\), because \(u=r(f/r)'\) is the radial gradient and the second term the angular one. The second bracket equals \((f_if_j)'/r-f_if_j/r^2=(f_if_j/r)'\). Integrating by parts (the boundary term vanishes for \(l\ge1\), and \(s=0\) for \(l=0\)),
\[
W^\kappa=W^{\rm sf}-s\int\frac{V'}{r}f_if_j\,dr .
\]
With \(-s=\boldsymbol\sigma\cdot\mathbf L=2\mathbf L\cdot\mathbf S\), the extra term divided by \(4c^2\) is \((V'/2c^2r)\mathbf L\cdot\mathbf S\) acting on \(\varphi\), and \(\varphi=P\) at leading order. This is the operator used in the estimate. Weighted by the degeneracies, \(s\) averages to zero: \((2l+2)(-l)+2l(l+1)=0\). So \(W^{\rm sf}\) is the \(j\)-average of \(W^\kappa\). Multiply the spin–orbit term by \(\lambda\): \(\lambda=1\) is the Dirac equation and \(\lambda=0\) the spin-free modified Dirac equation, the SF level. At \(\lambda=0\), \(a\), \(b\) and \(\varepsilon\) are common to both \(j\), while \(Q\) is still built with its own \(\kappa\), so one ELF formula serves all levels. Other scalar-relativistic schemes drop the spin term at a different stage and need not give the same numbers.

*Shell sums.* For a filled \(\kappa\), \(\sum_m\Omega^\dagger\Omega\) is invariant under rotations, hence constant, and it integrates to \(2|\kappa|\); it equals \(2|\kappa|/4\pi\). Both components of \(\Omega\) are harmonics of degree \(l\), so the angular Laplacian of this constant gives \(0=2\sum_m|\nabla_\Omega\Omega|^2-2l(l+1)\sum_m\Omega^\dagger\Omega\). Radial and angular gradients are orthogonal vectors, so \(|\nabla(R\Omega)|^2=R'^2\Omega^\dagger\Omega+R^2|\nabla_\Omega\Omega|^2/r^2\). Let \(a\) now run over all large components (\(R_a=P/r\), \(l_a=l\)) and small components (\(R_a=Q/r\), \(l_a\) belonging to \(-\kappa\), that is \(l+1\) for \(\kappa<0\) and \(l-1\) for \(\kappa>0\)), with \(w_a=2|\kappa|\):
\[
\rho=\frac{1}{4\pi}\sum_aw_aR_a^2,\qquad \tau=\frac{1}{8\pi}\sum_aw_a\Big[R_a'^2+\frac{l_a(l_a+1)}{r^2}R_a^2\Big].
\]

*Structure of \(D\).* Write \(N=\sum w_aR_a^2\). Then \(\rho'=2\sum wRR'/4\pi\) and \(\tau_W=(\sum wRR')^2/8\pi N\). Expanding the square and extending the sum to all ordered pairs (the diagonal terms vanish),
\[
\sum_{a<b}w_aw_b(R_aR_b'-R_bR_a')^2=\tfrac12\sum_{a,b}w_aw_b\big[R_a^2R_b'^2+R_b^2R_a'^2-2R_aR_a'R_bR_b'\big]=N\sum wR'^2-\Big(\sum wRR'\Big)^2 .
\]
Dividing by \(8\pi N\) and adding the angular term,
\[
D=\frac{1}{8\pi N}\sum_{a<b}w_aw_b\,(R_aR_b'-R_bR_a')^2+\frac{1}{8\pi r^2}\sum_aw_a\,l_a(l_a+1)R_a^2\ \ge0 .
\]
Three consequences follow. First, the Wronskian of the \(np_{1/2}\) and \(np_{3/2}\) large components is zero at the SF level, where they coincide, and adds a non-negative term at the Dirac level; for two components it equals \(R_aR_b\,\Delta k\) in magnitude and reproduces the variance of the estimate. Second, a region dominated by the large component of one \(p_{1/2}\) Kramers pair has \(D=\rho/r^2\), not zero, so under this definition a closed \(7p_{1/2}^2\) subshell does not show as ELF \(=1\), whereas a nonrelativistic \(s^2\) pair does. Third, far out the p level with the smallest binding dominates, \(D/\rho\to1/r^2\) while \(D_0/\rho=C_F\rho^{2/3}\) falls exponentially, so ELF \(\to0\).

*Order in the spin–orbit strength.* Fix \(V\). At \(\lambda=0\) both \(j\) have the same matrix problem, and the perturbation is \(\lambda s\) times a matrix independent of \(j\). First-order perturbation theory gives \(\varepsilon_\kappa=\varepsilon+\lambda s\,\varepsilon_1\) and \(R_\kappa=R+\lambda sR_1\), with \(\varepsilon_1\) and \(R_1\) common to both \(j\), and \(\varepsilon_1<0\) where \(V'>0\). For p levels \(s=2\) (\(j=\tfrac12\)) and \(s=-1\) (\(j=\tfrac32\)), so they move by \(-\tfrac23\Delta\varepsilon\) and \(+\tfrac13\Delta\varepsilon\). In \(\rho\), \(\rho'\) and \(\tau\) the first-order large-component terms, such as \(2\lambda RR_1\sum_\kappa w_\kappa s\), vanish because \(s\) averages to zero. The small components carry an explicit \(s\) in \(g\), so a first-order term proportional to the average of \(s^2\) survives, with relative weight \(Q^2/P^2\sim v^2/4c^2\). In the valence region it is negligible: dropping the small components altogether changes the ELF of Og by at most \(4.8\times10^{-5}\) for \(r>1\) bohr. The splitting is thus linear and the valence ELF change quadratic in \(\lambda\) at leading order. In the fixed SF potential of Og, doubling \(\lambda\) from 0.05 to 0.1 multiplies the 7p splitting by 2.023 and the rms ELF change between 1 and 5 bohr by 3.973.

*Self-consistent results.* The matrix problem was solved in B-splines with \(V=V_{\rm nuc}+V_H+V_{xc}\) iterated to self-consistency. The numerical check printed below tests the solver against Sommerfeld levels, analytic three-dimensional integrals, an independent Gaussian-basis calculation on Ne, direct integration of the radial equations and explicit spinor gradients; a coarser mesh changes the ELF of Og by at most \(2.3\times10^{-5}\). The valence extrema are tabulated at the start of the next part, with radii in bohr in brackets (read on a grid and good to about 0.01 bohr).

The scaling estimate puts the contrast removed by spin–orbit splitting at 0.0010, 0.0065 and 0.023 for Xe, Rn and Og, and the equations for computing ELF at all three levels are now in place. The next part opens with the table of computed extrema, then settles what smooths Og and whether its smooth region is a uniform gas, and tests the estimate against the solution.
